# Carrying the H3 Full CI Ground Vector Around Closed Loops: verification in Python

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""Sign change of the full CI ground vector of H3 (STO-3G).

Result under test: a real ground vector, carried continuously around a loop
of atom 3, changes sign if the loop goes once around the equilateral
point (u, v) = (0, 0) and returns unchanged if it does not enclose that point.
This holds for loops that enclose no other ground-state degeneracy and
neither of atoms 1 and 2.
Atoms 1, 2: (-SIDE/2, 0), (SIDE/2, 0). Atom 3: (u, HEIGHT + v), in bohr.
(u, v) = (0, 0) is equilateral. The CI basis consists of determinants of
symmetrically orthogonalized atomic orbitals, two spin-up and one spin-down.
Near the equilateral point the gap is 2*slope*distance.
Energies are in hartree.
"""
import numpy as np
from pyscf import gto, scf, fci

SIDE = 2.0
HEIGHT = np.sqrt(3.0) * SIDE / 2
RADIUS = 0.3
POINTS = 180
H_BASIS = gto.basis.load("sto-3g", "H")


def excitation_operators():
    """Spin-summed E_pq on nine determinants, from Fock-space matrices."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity, unit = np.diag([1.0, -1.0]), np.eye(2)
    annihilate = []
    for p in range(3):
        factors = [parity] * p + [lower] + [unit] * (2 - p)
        annihilate.append(np.kron(np.kron(factors[0], factors[1]), factors[2]))
    two, one = [6, 5, 3], [4, 2, 1]
    ops = np.zeros((3, 3, 9, 9))
    for p in range(3):
        for q in range(3):
            hop = annihilate[p].T @ annihilate[q]
            ops[p, q] = (np.kron(hop[np.ix_(two, two)], np.eye(3))
                         + np.kron(np.eye(3), hop[np.ix_(one, one)]))
    return ops


E_OPS = excitation_operators()
PAIR_OPS = 0.5 * np.einsum("pqij,rsjk->pqrsik", E_OPS, E_OPS)
for q in range(3):
    PAIR_OPS[:, q, q, :] -= 0.5 * E_OPS


def solve(u, v):
    """Return electronic CI matrix, its eigensystem, molecule and orbitals."""
    atoms = [["H", (-SIDE / 2, 0, 0)], ["H", (SIDE / 2, 0, 0)],
             ["H", (u, HEIGHT + v, 0)]]
    mol = gto.M(atom=atoms, basis={"H": H_BASIS}, unit="Bohr", spin=1,
                verbose=0)
    s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    orb = (s_vec / np.sqrt(s_val)) @ s_vec.T
    core = orb @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ orb
    eri = mol.intor("int2e").reshape(3, 3, 3, 3)
    for _ in range(4):
        eri = np.tensordot(eri, orb, axes=(0, 0))
    ham = (np.tensordot(core, E_OPS, axes=2)
           + np.tensordot(eri, PAIR_OPS, axes=4))
    energy, vectors = np.linalg.eigh(ham)
    return dict(ham=ham, e=energy, c=vectors, mol=mol, orb=orb)


def determinant_map(t):
    """Action of an orbital matrix t on the nine determinants."""
    pairs = [(0, 1), (0, 2), (1, 2)]
    minors = np.array([[np.linalg.det(t[np.ix_(i, j)]) for j in pairs]
                       for i in pairs])
    return np.kron(minors, t)


def circle(center_u, center_v, radius, n):
    angles = 2 * np.pi * np.arange(n) / n
    return [solve(center_u + radius * np.sin(x),
                  center_v + radius * np.cos(x)) for x in angles]


def carry(ring):
    """Ground vectors with continuous sign; the last is at the first point."""
    path = [ring[0]["c"][:, 0]]
    for k in range(1, len(ring) + 1):
        vector = ring[k % len(ring)]["c"][:, 0]
        path.append(vector if vector @ path[-1] > 0 else -vector)
    return np.array(path)


def wavefunction_loop(ring, rng):
    """Product of full wavefunction overlaps, eigenvector signs random."""
    vectors = [s["c"][:, 0] * rng.choice([-1, 1]) for s in ring]
    product = 1.0
    for k in range(len(ring)):
        m = (k + 1) % len(ring)
        cross = gto.intor_cross("int1e_ovlp", ring[k]["mol"], ring[m]["mol"])
        t = ring[k]["orb"] @ cross @ ring[m]["orb"]
        product *= vectors[k] @ determinant_map(t) @ vectors[m]
    return product


def traceless(matrix):
    return matrix - np.eye(9) * np.trace(matrix) / 9


# Equilateral point, and an independent full CI in Hartree-Fock orbitals
apex = solve(0, 0)
probe = solve(0.2, 0.1)
mean_field = scf.ROHF(probe["mol"]).run()
reference = fci.FCI(mean_field).kernel()[0]
probe_energy = probe["e"][0] + probe["mol"].energy_nuc()
assert abs(reference - probe_energy) < 1e-8
assert apex["e"][1] - apex["e"][0] < 1e-9
assert apex["e"][2] - apex["e"][1] > 0.01

# Mirror exchange of atoms 1 and 2
mirror = determinant_map(np.array([[0., 1, 0], [1, 0, 0], [0, 0, 1]]))
assert np.allclose(mirror @ probe["ham"] @ mirror,
                   solve(-0.2, 0.1)["ham"], atol=1e-9)
pair = apex["c"][:, :2]
pair_parity, mix = np.linalg.eigh(pair.T @ mirror @ pair)
assert np.allclose(pair_parity, [-1, 1], atol=1e-8)
odd, even = (pair @ mix).T

# Linear coupling in the degenerate pair, by central differences
d = 1e-3
slope_u = (solve(d, 0)["ham"] - solve(-d, 0)["ham"]) / (2 * d)
slope_v = (solve(0, d)["ham"] - solve(0, -d)["ham"]) / (2 * d)
if even @ slope_u @ odd < 0:
    odd = -odd
basis = np.array([even, odd])
w_u, w_v = basis @ slope_u @ basis.T, basis @ slope_v @ basis.T
slope = (w_v[1, 1] - w_v[0, 0]) / 2
assert slope > 0.01
assert abs(w_u[0, 1] - slope) < 1e-5
assert max(abs(w_u[0, 0]), abs(w_u[1, 1]), abs(w_v[0, 1])) < 1e-6

# Half-angle law and gap on a very small circle
tiny_radius = 1e-3
tiny = circle(0, 0, tiny_radius, 24)
tiny_path = carry(tiny) @ basis.T
tiny_path *= np.sign(tiny_path[0, 0])
half = np.pi * np.arange(25) / 24
half_law = np.column_stack([np.cos(half), -np.sin(half)])
half_error = np.max(abs(tiny_path - half_law))
tiny_gaps = np.array([s["e"][1] - s["e"][0] for s in tiny])
gap_error = np.max(abs(tiny_gaps / (2 * slope * tiny_radius) - 1))
assert half_error < 5e-3 and gap_error < 1e-2

print(f"side a = {SIDE:.1f} bohr, height h = {HEIGHT:.4f} bohr")
print(f"loop radius = {RADIUS:.1f} bohr, points per loop = {POINTS}")
e_apex = apex["e"] + apex["mol"].energy_nuc()
print(f"equilateral ground energy = {e_apex[0]:.6f} hartree")
print(f"equilateral third level above pair = {e_apex[2]-e_apex[0]:.4f} hartree")
print("equilateral pair splitting below 1e-9 hartree:",
      bool(e_apex[1] - e_apex[0] < 1e-9))
print(f"cone slope lambda from v = {slope:.5f} hartree/bohr")
print(f"cone slope lambda from u = {w_u[0, 1]:.5f} hartree/bohr")
print(f"common slope kappa, electronic = {np.trace(w_v)/2:.5f} hartree/bohr")
print(f"small circle radius = {tiny_radius:.3f} bohr")
print(f"small circle: largest half-angle component error = {half_error:.1e}")
print(f"small circle: largest relative gap error = {gap_error:.1e}")

# Four finite loops; centers are measured from the equilateral point
rng = np.random.default_rng(7)
loops = [("centred", 0.0, 0.0), ("off-centre", 0.15, 0.0),
         ("upward", 0.0, 0.8), ("sideways", 0.5, 0.0)]
for name, cu, cv in loops:
    ring = circle(cu, cv, RADIUS, POINTS)
    path = carry(ring)
    sign = path[-1] @ path[0]
    expected = -1 if np.hypot(cu, cv) < RADIUS else 1
    gap = min(s["e"][1] - s["e"][0] for s in ring)
    step = max(np.linalg.norm(traceless(ring[k]["ham"] - ring[k-1]["ham"]), 2)
               for k in range(POINTS))
    neighbour = np.min(np.sum(path[1:] * path[:-1], axis=1))
    full = wavefunction_loop(ring, rng)
    assert abs(sign - expected) < 1e-8
    assert step < gap / 2
    assert full * expected > 0.5
    for s in ring:
        spin = fci.spin_op.spin_square0(s["c"][:, 0].reshape(3, 3), 3, (2, 1))
        assert abs(spin[0] - 0.75) < 1e-7
    print(f"{name} loop: centre (u,v) = ({cu:.2f}, {cv:.2f}) bohr")
    print(f"  final.initial = {sign:+.6f}, smallest gap = {gap:.5f} hartree")
    print(f"  smallest neighbour overlap = {neighbour:.6f}")
    print(f"  largest traceless step norm = {step:.5f} hartree")
    print(f"  full wavefunction overlap product = {full:+.5f}")
    if cu == 0:
        top = path[0] @ mirror @ path[0]
        bottom = path[POINTS // 2] @ mirror @ path[POINTS // 2]
        assert abs(top * bottom - sign) < 1e-8
        print(f"  mirror parity: top {top:+.3f}, bottom {bottom:+.3f}")
    if name == "centred":
        shown = path @ basis.T
        shown *= np.sign(shown[0, 0])
        for quarter in range(5):
            x, y = shown[quarter * POINTS // 4]
            print(f"  phi = {90*quarter:3d} deg: even {x:+.4f}, odd {y:+.4f}")

# Search the region containing all loops for another degeneracy
ratios = []
for i in range(-5, 10):
    for j in range(-4, 13):
        if (i, j) != (0, 0):
            state = solve(0.1 * i, 0.1 * j)
            ratios.append((state["e"][1] - state["e"][0])
                          / (0.1 * np.hypot(i, j)))
assert min(ratios) > 0.05
print("grid: u from -0.5 to 0.9, v from -0.4 to 1.2, spacing 0.1 bohr")
print(f"grid points without the equilateral one = {len(ratios)}")
print(f"smallest gap/distance on grid = {min(ratios):.4f} hartree/bohr")
print("tests ok")
```

Printed output:

```
side a = 2.0 bohr, height h = 1.7321 bohr
loop radius = 0.3 bohr, points per loop = 180
equilateral ground energy = -1.383356 hartree
equilateral third level above pair = 0.3468 hartree
equilateral pair splitting below 1e-9 hartree: True
cone slope lambda from v = 0.17493 hartree/bohr
cone slope lambda from u = 0.17493 hartree/bohr
common slope kappa, electronic = 0.34861 hartree/bohr
small circle radius = 0.001 bohr
small circle: largest half-angle component error = 1.4e-04
small circle: largest relative gap error = 5.1e-04
centred loop: centre (u,v) = (0.00, 0.00) bohr
  final.initial = -1.000000, smallest gap = 0.09003 hartree
  smallest neighbour overlap = 0.999773
  largest traceless step norm = 0.00525 hartree
  full wavefunction overlap product = -0.96867
  mirror parity: top +1.000, bottom -1.000
  phi =   0 deg: even +0.9979, odd +0.0000
  phi =  90 deg: even +0.7239, odd -0.6886
  phi = 180 deg: even -0.0000, odd -0.9986
  phi = 270 deg: even -0.7239, odd -0.6886
  phi = 360 deg: even -0.9979, odd -0.0000
off-centre loop: centre (u,v) = (0.15, 0.00) bohr
  final.initial = -1.000000, smallest gap = 0.05125 hartree
  smallest neighbour overlap = 0.999369
  largest traceless step norm = 0.00538 hartree
  full wavefunction overlap product = -0.96427
upward loop: centre (u,v) = (0.00, 0.80) bohr
  final.initial = +1.000000, smallest gap = 0.14018 hartree
  smallest neighbour overlap = 0.999974
  largest traceless step norm = 0.00264 hartree
  full wavefunction overlap product = +0.99357
  mirror parity: top +1.000, bottom +1.000
sideways loop: centre (u,v) = (0.50, 0.00) bohr
  final.initial = +1.000000, smallest gap = 0.06867 hartree
  smallest neighbour overlap = 0.999648
  largest traceless step norm = 0.00565 hartree
  full wavefunction overlap product = +0.98759
grid: u from -0.5 to 0.9, v from -0.4 to 1.2, spacing 0.1 bohr
grid points without the equilateral one = 254
smallest gap/distance on grid = 0.1705 hartree/bohr
tests ok
```
